# Damped linear response in a paired real subspace, with Li\(_2\) example: test program

```python
# Reduced-space damped response with real symmetric (g) / antisymmetric (u) trial vectors.
# Equation: (E - z S) X = V, z = w + i*gam, E=[[A,B],[B,A]], S=[[Sig,Del],[-Del,-Sig]], alpha=V^T X.
# g=(x+y)/sqrt2, u=(x-y)/sqrt2, P=A+B, M=A-B, T=Sig+Del:  P g - z T^T u = vg,  M u - z T g = vu.
# Reduced: Pr=G^T P G, Mr=U^T M U, Tr=U^T T G; sig = singular values of Lm^-1 Tr Lp^-T;
# For vu = 0 and positive definite P, M:
# alpha_red = sum a_k^2/(1 - z^2 sig_k^2); poles 1/sig_k paired, upper bounds to exact ones;
# alpha - alpha_red = R^T (E-zS)^-1 R; value and slope exact at +-z0, +-z0* if X(z0) is spanned.
# Hartree atomic units.
import numpy as np
import scipy.linalg as sl
from scipy import constants as sc
from pyscf import gto, scf, ao2mo, symm, tdscf
scf.hf.MUTE_CHKFILE = True
r2 = np.sqrt(2.0)
EV = sc.physical_constants['Hartree energy in eV'][0]
A0 = sc.physical_constants['Bohr radius'][0]

def four_block(P, M, T, z, vg, vu):
    w, y = z.real, z.imag
    kg, ku = len(P), len(M)
    K = np.block([[P, -w*T.T, np.zeros((kg, kg)), y*T.T],
                  [-w*T, M, y*T, np.zeros((ku, ku))],
                  [np.zeros((kg, kg)), y*T.T, -P, w*T.T],
                  [y*T, np.zeros((ku, ku)), w*T, -M]])
    assert np.allclose(K, K.T, atol=1e-10)
    s = np.linalg.solve(K, np.concatenate([vg, vu, np.zeros(kg+ku)]))
    return s[:kg]+1j*s[kg+ku:2*kg+ku], s[kg:kg+ku]+1j*s[2*kg+ku:]

def spectral(Pr, Mr, Tr, vr):
    Lp, Lm = np.linalg.cholesky(Pr), np.linalg.cholesky(Mr)
    W = sl.solve_triangular(Lp, sl.solve_triangular(Lm, Tr, lower=True).T, lower=True).T
    _, s, Zt = np.linalg.svd(W)
    sig = np.zeros(len(Pr)); sig[:len(s)] = s
    return sig, Zt @ sl.solve_triangular(Lp, vr, lower=True)

def alpha_spec(sig, a, z):
    return np.sum(a**2/(1-(z*sig)**2))

def to_xy(g, u):
    return np.concatenate([g+u, g-u])/r2

def paired_basis(G, U):
    return np.hstack([np.vstack([G, G]), np.vstack([U, -U])])/r2

def galerkin(E, S, V, Bas, z):
    return Bas @ np.linalg.solve(Bas.T@(E-z*S)@Bas, Bas.T@V)

def extend(Q, cands):
    scale = max(np.linalg.norm(c) for c in cands)
    for c in cands:
        nc = np.linalg.norm(c)
        if nc <= 1e-10*scale:
            continue
        c = c/nc
        for _ in range(2):
            c = c - Q@(Q.T@c)
        if np.linalg.norm(c) > 1e-6:
            Q = np.column_stack([Q, c/np.linalg.norm(c)])
    return Q

# ---------- random model with a general metric ----------
rng = np.random.default_rng(7)
n = 40
def rsym(sign):
    R = rng.normal(size=(n, n)); return (R+sign*R.T)/np.sqrt(2*n)
A = np.diag(np.linspace(0.5, 3, n))+0.05*rsym(1); B = 0.05*rsym(1)
Sig = np.eye(n)+0.1*rsym(1); Del = 0.1*rsym(-1)
E = np.block([[A, B], [B, A]]); S = np.block([[Sig, Del], [-Del, -Sig]])
P, M, T = A+B, A-B, Sig+Del
v1, v2 = rng.normal(size=n), rng.normal(size=n)
z = 0.9+0.05j
g, u = four_block(P, M, T, z, (v1+v2)/r2, (v1-v2)/r2)
assert np.allclose(to_xy(g, u), np.linalg.solve(E-z*S, np.concatenate([v1, v2])), atol=1e-10)
b = rng.normal(size=(2*n, 3))
closed = np.hstack([b, np.vstack([b[n:], b[:n]])])
split = paired_basis(b[:n]+b[n:], b[:n]-b[n:])
assert np.linalg.matrix_rank(np.hstack([closed, split]), tol=1e-10) == 6
sfull = np.sort(sl.eigh(S, E, eigvals_only=True))[::-1]
Vm = np.concatenate([v1, v1]); vg = r2*v1
for kg, ku in [(5, 5), (7, 4), (4, 7)]:
    G = sl.orth(rng.normal(size=(n, kg))); U = sl.orth(rng.normal(size=(n, ku)))
    Bas = paired_basis(G, U)
    Pr, Mr, Tr = G.T@P@G, U.T@M@U, U.T@T@G
    cg, cu = four_block(Pr, Mr, Tr, z, G.T@(v1+v2)/r2, U.T@(v1-v2)/r2)
    assert np.allclose(to_xy(G@cg, U@cu), galerkin(E, S, np.concatenate([v1, v2]), Bas, z), atol=1e-10)
    sig, a = spectral(Pr, Mr, Tr, G.T@vg)
    ev = sl.eig(Bas.T@S@Bas, Bas.T@E@Bas, right=False)
    m = min(kg, ku)
    assert np.abs(ev.imag).max() < 1e-10
    ev = np.sort(ev.real)
    assert np.allclose(ev, -ev[::-1], atol=1e-10) and np.allclose(ev[::-1][:m], sig[:m], atol=1e-10)
    assert np.sum(np.abs(ev) < 1e-10) == abs(kg-ku)
    assert np.all(sig <= sfull[:kg]+1e-12)
    for zz in [0.3+0.02j, 1.4+0.1j, -0.8+0.05j, 0.7j]:
        X = galerkin(E, S, Vm, Bas, zz); R = (E-zz*S)@X-Vm
        assert abs(Vm@X-alpha_spec(sig, a, zz)) < 1e-9
        err = Vm@np.linalg.solve(E-zz*S, Vm)-Vm@X
        assert abs(err) > 1e-2 and abs(err-R@np.linalg.solve(E-zz*S, R)) < 1e-8
        assert abs(err) <= (R.conj()@np.linalg.solve(E, R)).real*np.max(1/abs(1-zz*sfull))
    assert min((Vm@galerkin(E, S, Vm, Bas, w+0.03j)).imag for w in np.linspace(0.01, 6, 80)) > 0
    assert Vm@galerkin(E, S, Vm, Bas, 0.0) < Vm@np.linalg.solve(E, Vm)
    assert abs(Vm@galerkin(E, S, Vm, Bas, 1e6j)-np.sum(a[m:]**2)) < 1e-6
e00 = np.zeros((n, n)); e00[0, 0] = 0.4
wun = sl.eig(np.block([[A-e00, B+e00], [B+e00, A-e00]]), S, right=False)
assert np.linalg.eigvalsh(M-2*e00)[0] < 0 and np.sum(abs(wun.imag) > 1e-3) == 2
assert max(np.min(abs(wun+x)) for x in wun) < 1e-9
D1, rg, ru = 0.3, 0.7, -0.4
p, q = D1**2-z.real**2+z.imag**2, 2*z.real*z.imag
g1, u1 = four_block(np.array([[D1]]), np.array([[D1]]), np.eye(1), z, [rg], [ru])
assert abs(g1[0]-(D1*rg+z*ru)*(p+1j*q)/(p*p+q*q)) < 1e-12
assert abs(u1[0]-(z*rg+D1*ru)*(p+1j*q)/(p*p+q*q)) < 1e-12

# ---------- Li2, TDHF/cc-pVTZ ----------
Rb, gam, tol = 5.05, 0.005, 1e-4
mol = gto.M(atom=[('Li', (0, 0, -Rb/2)), ('Li', (0, 0, Rb/2))], unit='Bohr',
            basis='cc-pvtz', symmetry=True, verbose=0)
eri = mol.intor('int2e', aosym='s8')
def run(mf, dm0=None):
    mf._eri = eri; mf.chkfile = None
    mf.conv_tol = 1e-11; mf.conv_tol_grad = 1e-7; mf.max_cycle = 200
    mf.kernel(dm0); assert mf.converged
    return mf
mf = run(scf.RHF(mol))
no = mol.nelectron//2
Co, Cv = np.asarray(mf.mo_coeff[:, :no]), np.asarray(mf.mo_coeff[:, no:])
nv = Cv.shape[1]; n = no*nv
D = (mf.mo_energy[None, no:]-mf.mo_energy[:no, None]).ravel()
ovov = ao2mo.general(eri, (Co, Cv, Co, Cv), compact=False).reshape(no, nv, no, nv)
oovv = ao2mo.general(eri, (Co, Co, Cv, Cv), compact=False).reshape(no, no, nv, nv)
A = np.diag(D)+(2*ovov-oovv.transpose(0, 2, 1, 3)).reshape(n, n)
B = (2*ovov-ovov.transpose(0, 3, 2, 1)).reshape(n, n)
P, M = A+B, A-B
E = np.block([[A, B], [B, A]]); S = np.diag(np.r_[np.ones(n), -np.ones(n)])
pmin, mmin = np.linalg.eigvalsh(P)[0], np.linalg.eigvalsh(M)[0]
assert pmin > 0 and mmin > 0
zao = mol.intor('int1e_r')[2]; kao = mol.intor('int1e_ipovlp')[2]
vg = 2*(Co.T@zao@Cv).ravel(); vk = 2*(Co.T@kao@Cv).ravel()
V = to_xy(vg, 0*vg)
lab = list(symm.label_orb_symm(mol, mol.irrep_name, mol.symm_orb, mf.mo_coeff))
nblock = lab[:no].count('A1g')*lab[no:].count('A1u')+lab[:no].count('A1u')*lab[no:].count('A1g')
h0, dm0 = mf.get_hcore(), np.asarray(mf.make_rdm1())
def finite_field(op, h):
    c = []
    for s in (h, 2*h):
        mx = scf.hf.RHF(mol); mx.get_hcore = lambda *args, s=s: h0+s*op
        c.append(-2*(run(mx, dm0).e_tot-mf.e_tot)/s**2)
    return (4*c[0]-c[1])/3
a_ff, a_st = finite_field(zao, 5e-4), V@np.linalg.solve(E, V)
c_ff, c_st = finite_field(1j*kao, 1e-2), vk@np.linalg.solve(M, vk)
assert abs(a_ff/a_st-1) < 1e-4 and abs(c_ff/c_st-1) < 1e-4
sall, vec = sl.eigh(S, E); amp = vec.T@V
exact = lambda zz: np.sum(amp**2/(1-zz*sall))
direct = lambda zz: np.linalg.solve(E-zz*S, V)
wex = 1/sall[sall > 0]; fex = 2*amp[sall > 0]**2*wex**2
td = tdscf.TDHF(mf); td.nstates = 3; td.conv_tol = 1e-7; td.kernel()
assert max(np.min(abs(wex-e)) for e in td.e) < 1e-5
bright = sorted((w, f) for w, f in zip(wex, fex) if f > 1e-8)
print(f"Li2 R = {Rb} bohr, AOs {mol.nao}, n = {no}x{nv} = {n}, Sigma_u+ block {nblock}")
print(f"E(RHF) = {mf.e_tot:.6f} Eh; min eig P = {pmin:.5f}, M = {mmin:.5f} Eh")
print(f"alpha_zz(0): response {a_st:.3f}, finite field {a_ff:.3f} au")
print(f"momentum response: vk M^-1 vk {c_st:.5f}, finite field {c_ff:.5f} au")
for k in range(2):
    print(f"full-space TDHF/cc-pVTZ pole {k+1}: {bright[k][0]:.6f} Eh, f_zz = {bright[k][1]:.6f}")
print(f"pole 1 = {bright[0][0]*EV:.4f} eV; lowest root of independent TDHF {min(td.e):.6f} Eh")

def anchors(zs):
    G = U = np.zeros((n, 0))
    for zz in zs:
        X = direct(zz); g, u = (X[:n]+X[n:])/r2, (X[:n]-X[n:])/r2
        G = extend(G, [g.real, g.imag]); U = extend(U, [u.real, u.imag])
    return G, U
def reduce(G, U):
    return G.T@P@G, U.T@M@U, U.T@G, G.T@vg
cfmt = lambda c: f"{c.real:.5f}{c.imag:+.5f}i"

z0 = 0.05+1j*gam
G, U = anchors([z0]); Pr, Mr, Tr, vr = reduce(G, U); sig, a = spectral(Pr, Mr, Tr, vr)
print(f"-- one anchor z0 = {z0.real}+{z0.imag}i Eh, kg = {G.shape[1]}, ku = {U.shape[1]}")
print("Pr (Eh) 11,12,22:", *(f"{x:.7f}" for x in (Pr[0, 0], Pr[0, 1], Pr[1, 1])))
print("Mr (Eh) 11,12,22:", *(f"{x:.7f}" for x in (Mr[0, 0], Mr[0, 1], Mr[1, 1])))
print("Tr 11,12,21,22:", *(f"{x:.7f}" for x in Tr.ravel()))
print("vr (bohr):", *(f"{x:.7f}" for x in vr))
print("sigma (1/Eh):", *(f"{x:.6f}" for x in sig), "; a^2 (au):", *(f"{x:.5f}" for x in a**2))
print("poles (Eh):", *(f"{x:.6f}" for x in 1/sig), "; f:", *(f"{x:.6f}" for x in (a/sig)**2))
assert 1/sig[0] >= bright[0][0]-1e-12 and 1/sig[1] >= bright[1][0]-1e-12
h = 1e-5
for zz in (z0, -z0, z0.conjugate(), -z0.conjugate()):
    X = direct(zz)
    assert abs(V@X-exact(zz)) < 1e-7 and abs(alpha_spec(sig, a, zz)-V@X) < 1e-7
    slope = (alpha_spec(sig, a, zz+h)-alpha_spec(sig, a, zz-h))/(2*h)
    assert abs(slope/(X@S@X)-1) < 1e-5
X0 = direct(z0)
cg, cu = four_block(Pr, Mr, Tr, z0, vr, np.zeros(len(Mr)))
print("alpha(z0): reduced", cfmt(vr@cg), ", direct", cfmt(V@X0), "au")
slope = (alpha_spec(sig, a, z0+h)-alpha_spec(sig, a, z0-h))/(2*h)
herm = lambda zz: (V@X0)*(X0.conj()@V)/(X0.conj()@(E-zz*S)@X0)
sh = (herm(z0+h)-herm(z0-h))/(2*h)
assert abs(herm(z0)-V@X0) < 1e-7 and abs(sh/(X0@S@X0)-1) > 1e-3
print(f"slope (au): exact {X0@S@X0:.2f}, paired {slope:.2f}, Hermitian complex {sh:.2f}")
cpole = (X0@E@X0)/(X0@S@X0); assert abs(cpole.imag) > 1e-5
print(f"pole of transposed complex projection {cpole.real:.6f}{cpole.imag:+.6f}i Eh")
Bun = sl.orth(np.column_stack([X0.real, X0.imag]))
aun = lambda zz: V@galerkin(E, S, V, Bun, zz)
assert abs(aun(z0)-V@X0) < 1e-7 and abs(aun(-z0)/aun(z0)-1) > 1e-4
assert abs(aun(1j*gam).imag) > 1e-5 and abs(exact(1j*gam).imag) < 1e-8
print("unpaired poles (Eh):", *(f"{1/x:.6f}" for x in sl.eigh(Bun.T@S@Bun, Bun.T@E@Bun, eigvals_only=True)))
print("unpaired alpha(-z0)", cfmt(aun(-z0)), ", Im alpha(i gam)", f"{aun(1j*gam).imag:.5f} au")
z1 = 0.15+1j*gam
X = galerkin(E, S, V, paired_basis(G, U), z1); R = (E-z1*S)@X-V
err, quad = exact(z1)-alpha_spec(sig, a, z1), R@np.linalg.solve(E-z1*S, R)
bound = (R.conj()@np.linalg.solve(E, R)).real*np.max(1/abs(1-z1*sall))
assert abs(err-quad) < 1e-7 and abs(err) <= bound
print(f"z = {z1.real}+{gam}i: alpha {cfmt(exact(z1))} au, |R| = {np.linalg.norm(R):.4e}")
print(f"  error {err:.5e}, R K^-1 R {quad:.5e}, bound {bound:.4e} au")
assert alpha_spec(sig, a, 0.0) <= a_st+1e-9
print(f"alpha_red(0) = {alpha_spec(sig, a, 0.0):.6f} <= {a_st:.6f} au")

grid = np.linspace(0, 0.15, 151)+1j*gam
core = np.linspace(2.0, 3.0, 201)+1j*gam
relerr = lambda s, c, zs: max(abs(alpha_spec(s, c, zz)/exact(zz)-1) for zz in zs)
anc = [0.02, 0.07, 0.13]
G3, U3 = anchors([w+1j*gam for w in anc]); s3, a3 = spectral(*reduce(G3, U3))
ew, ec = relerr(s3, a3, grid), relerr(s3, a3, core)
assert ew < 1e-2 and ec > 1e-2
print(f"-- anchors w = {anc} Eh, kg = {G3.shape[1]}, ku = {U3.shape[1]}")
print(f"max rel error on sampled points: w in 0-0.15 Eh {ew:.2e}; w in 2-3 Eh {ec:.2e}")

def solve(zs):
    G = U = np.zeros((n, 0)); hist = []
    zw, Rg, Ru = zs[len(zs)//2], -vg.astype(complex), np.zeros(n, complex)
    for _ in range(60):
        dg, du = (D*Rg+zw*Ru)/(D*D-zw*zw), (zw*Rg+D*Ru)/(D*D-zw*zw)
        old = G.shape[1]+U.shape[1]
        G = extend(G, [dg.real, dg.imag]); U = extend(U, [du.real, du.imag])
        if G.shape[1]+U.shape[1] == old:
            G = extend(G, [Rg.real, Rg.imag]); U = extend(U, [Ru.real, Ru.imag])
        PG, MU = P@G, M@U
        Pr, Mr, Tr, vr = G.T@PG, U.T@MU, U.T@G, G.T@vg
        worst, al = -1.0, []
        for zz in zs:
            cg, cu = four_block(Pr, Mr, Tr, zz, vr, np.zeros(len(Mr)))
            rg, ru = PG@cg-zz*(U@cu)-vg, MU@cu-zz*(G@cg)
            rn = np.sqrt(np.linalg.norm(rg)**2+np.linalg.norm(ru)**2); al.append(vr@cg)
            if rn > worst:
                worst, zw, Rg, Ru = rn, zz, rg, ru
        hist.append((G.shape[1], U.shape[1], worst, np.array(al), zw))
        if worst < tol:
            return G, U, hist
    raise RuntimeError("not converged")

G, U, hist = solve(grid)
ref = np.array([exact(zz) for zz in grid])
print(f"-- shared solver, {len(grid)} frequencies 0-0.15 Eh, gam = {gam} Eh, |R| < {tol}")
print("iter kg ku max|R| max|error|(au) worst w(Eh)")
for i, (kg, ku, rn, al, zw) in list(enumerate(hist))[-14:]:
    assert al.imag.min() > -1e-9
    print(f"{i+1} {kg} {ku} {rn:.2e} {abs(al-ref).max():.2e} {zw.real:.3f}")
assert abs(hist[-1][3]-ref).max() < 1e-4
sep = [sum(solve(np.array([zz]))[2][-1][:2]) for zz in grid]
shared = G.shape[1]+U.shape[1]; assert shared < sum(sep)
print(f"products: shared {shared}, separate {sum(sep)} (mean {np.mean(sep):.1f}), full block {2*nblock}")
for Q, mat, sign in ((G, P, 1), (U, M, -1)):
    dm = np.array([Co@c.reshape(no, nv)@Cv.T for c in Q.T]); dm = dm+sign*dm.transpose(0, 2, 1)
    vj, vkk = mf.get_jk(mol, dm, hermi=0)
    if sign < 0:
        assert abs(vj).max() < 1e-10
        vj = 0*vj
    prod = np.array([(Co.T@f@Cv).ravel() for f in 2*vj-vkk]).T+D[:, None]*Q
    assert abs(prod-mat@Q).max() < 1e-9
sig, a = spectral(*reduce(G, U))
assert abs(np.array([alpha_spec(sig, a, zz) for zz in grid])-hist[-1][3]).max() < 1e-6
assert -1e-11 < 1/sig[0]-bright[0][0] < 1e-7
print(f"reduced pole 1 {1/sig[0]:.6f} Eh, f = {(a[0]/sig[0])**2:.6f}; pole 2 {1/sig[1]:.6f} Eh")
for zz in (0.06+0.001j, 0.10+0.02j, 0.1j):
    assert abs(alpha_spec(sig, a, zz)/(V@direct(zz))-1) < 1e-5
    print(f"z = {zz.real:.3f}+{zz.imag:.3f}i: reduced {cfmt(alpha_spec(sig, a, zz))}, direct {cfmt(V@direct(zz))} au")
cross = 4*np.pi*grid.real*hist[-1][3].imag*sc.fine_structure
k = int(np.argmax(cross))
print(f"peak on grid w = {grid[k].real:.3f} Eh = {grid[k].real*EV:.3f} eV, alpha = {cfmt(hist[-1][3][k])} au")
print(f"c = {1/sc.fine_structure:.6f} au; cross section {cross[k]:.4f} bohr^2 = {cross[k]*A0**2/1e-22:.1f} Mb")
print("every check passed")
```

Printed output:

```
Li2 R = 5.05 bohr, AOs 60, n = 3x57 = 171, Sigma_u+ block 26
E(RHF) = -14.871335 Eh; min eig P = 0.09996, M = 0.05563 Eh
alpha_zz(0): response 247.893, finite field 247.893 au
momentum response: vk M^-1 vk 3.75609, finite field 3.75609 au
full-space TDHF/cc-pVTZ pole 1: 0.076322 Eh, f_zz = 1.412764
full-space TDHF/cc-pVTZ pole 2: 0.147514 Eh, f_zz = 0.049189
pole 1 = 2.0768 eV; lowest root of independent TDHF 0.076322 Eh
-- one anchor z0 = 0.05+0.005i Eh, kg = 2, ku = 2
Pr (Eh) 11,12,22: 0.1039894 -0.0195758 0.2487131
Mr (Eh) 11,12,22: 0.0559004 0.0040558 0.1562309
Tr 11,12,21,22: 0.9953200 -0.0664720 0.0730050 0.9528104
vr (bohr): 5.0696419 -1.3796400
sigma (1/Eh): 13.102158 4.881565 ; a^2 (au): 242.60597 5.28487
poles (Eh): 0.076323 0.204852 ; f: 1.413240 0.221777
alpha(z0): reduced 418.25579+61.65470i , direct 418.25579+61.65470i au
slope (au): exact 11434.56+4776.04j, paired 11434.56+4776.04j, Hermitian complex 11806.45+3558.07j
pole of transposed complex projection 0.083062-0.003418i Eh
unpaired poles (Eh): -0.083074 0.076347
unpaired alpha(-z0) 380.43021+43.50946i , Im alpha(i gam) 0.43627 au
z = 0.15+0.005i: alpha -92.71981+34.43233i au, |R| = 1.5167e+00
  error -1.98350e+01+2.59762e+01j, R K^-1 R -1.98350e+01+2.59762e+01j, bound 1.2354e+02 au
alpha_red(0) = 247.890844 <= 247.892941 au
-- anchors w = [0.02, 0.07, 0.13] Eh, kg = 6, ku = 6
max rel error on sampled points: w in 0-0.15 Eh 3.09e-09; w in 2-3 Eh 3.14e+00
-- shared solver, 151 frequencies 0-0.15 Eh, gam = 0.005 Eh, |R| < 0.0001
iter kg ku max|R| max|error|(au) worst w(Eh)
1 2 2 1.27e+01 4.64e+02 0.078
2 4 4 3.81e+00 1.46e+01 0.150
3 6 6 5.38e-01 5.18e-01 0.077
4 8 8 3.14e-01 4.25e-02 0.148
5 10 10 1.49e-02 8.32e-05 0.077
6 12 12 1.12e-02 5.17e-05 0.148
7 14 14 6.81e-04 1.61e-07 0.000
8 15 15 3.86e-04 5.00e-08 0.076
9 17 17 1.10e-04 4.53e-09 0.148
10 19 19 9.88e-06 3.53e-11 0.134
products: shared 38, separate 3400 (mean 22.5), full block 52
reduced pole 1 0.076322 Eh, f = 1.412764; pole 2 0.147514 Eh
z = 0.060+0.001i: reduced 638.75060+34.13711i, direct 638.75060+34.13711i au
z = 0.100+0.020i: reduced -169.22712+188.17425i, direct -169.22712+188.17425i au
z = 0.000+0.100i: reduced 93.66025+0.00000i, direct 93.66025+0.00000i au
peak on grid w = 0.076 Eh = 2.068 eV, alpha = 185.60318+1841.62360i au
c = 137.035999 au; cross section 12.8348 bohr^2 = 359.4 Mb
every check passed
```
